# The Marchenko equation, the Lax evolution and the $N$-soliton determinant

## Premises

**Student:** The Korteweg–de Vries equation is nonlinear. How can a linear integral equation solve it?

**Lecturer:** We encode the solution in scattering data, show that the data obey linear equations in time, and decode them with the integral equation. In dimensionless variables we start from

$$u_t-6uu_x+u_{xxx}=0. \tag{1}$$

We assume that $u$ is real and smooth on the whole line, and that it and all its derivatives decay faster than any power of $1/|x|$, uniformly on bounded time intervals. At each fixed $t$ we use it as the potential in

$$L\psi=k^2\psi,\qquad L=-\partial_x^2+u. \tag{2}$$

For $\operatorname{Im}k\ge0$ the Jost solutions $f$ and $g$ are fixed by $e^{-ikx}f(x,k)\to1$ as $x\to+\infty$ and $e^{ikx}g(x,k)\to1$ as $x\to-\infty$. The Wronskian is $W[f,g]=fg_x-f_xg$, and for two solutions of (2) it is independent of $x$. Integrals without limits run over the real line.

## The kernel

**Student:** There is a different $f$ for every $k$. Why should a single kernel describe them all?

**Lecturer:** We construct it. The function $p=e^{-ikx}f$ obeys $p_{xx}+2ikp_x=up$. Integrating with $p\to1$ at $+\infty$ gives

$$p(x,k)=1+\int_x^\infty\frac{e^{2ik(s-x)}-1}{2ik}\,u(s)\,p(s,k)\,ds. \tag{3}$$

The fraction equals $\int_0^{s-x}e^{2ikr}dr$, so we try $p=1+\int_0^\infty A(x,r)e^{2ikr}dr$. Exchanging the order of integration and collecting the coefficient of $e^{2ikr}$, we find that (3) is satisfied if

$$A(x,r)=\int_{x+r}^\infty u(s)\,ds+\int_0^r dz\int_{x+r-z}^\infty u(s)A(s,z)\,ds. \tag{4}$$

This equation contains no $k$.

**Student:** You have not shown that it has a solution.

**Lecturer:** Iterate it, starting from the first term. Put $\rho(x)=\int_x^\infty|u|\,ds$ and $\sigma(x)=\int_x^\infty\rho\,ds$. Both are nonincreasing and $\sigma_x=-\rho$, so by induction the $j$th term of the series is bounded by $\rho(x+r)\sigma(x)^j/j!$. The series therefore converges to a real, continuous $A$ with $|A|\le\rho(x+r)e^{\sigma(x)}$, a bound that also justifies the exchange of integrations.

Now set $y=x+2r$ and $K(x,y)=\tfrac12A(x,r)$. Then

$$f(x,k)=e^{ikx}+\int_x^\infty K(x,y)e^{iky}\,dy. \tag{5}$$

At $r=0$, equation (4) reads $K(x,x)=\tfrac12\int_x^\infty u\,ds$, and hence

$$u(x)=-2\frac{d}{dx}K(x,x). \tag{6}$$

By (5), $f$ is analytic for $\operatorname{Im}k>0$ and continuous up to the real axis. The fraction in (3) is bounded by $1/|k|$, so $p=1+O(1/k)$ and $p_x=O(1)$ for large $k$ in that half-plane. Reflecting $x$ gives the same properties for $e^{ikx}g$.

## The scattering data

**Student:** So far you need $u$ to find $K$. What replaces $u$ as the input?

**Lecturer:** The relation between $g$ and $f$. For real $k\ne0$ the solutions $f(x,k)$ and $f(x,-k)$ are complex conjugates, with $W[f(x,-k),f(x,k)]=2ik$. They form a basis, so

$$g(x,k)=a(k)f(x,-k)+b(k)f(x,k),\qquad 2ik\,a=W[g,f]. \tag{7}$$

Divided by $a$, this describes a unit wave $e^{-ikx}$ incident from the right, with reflection coefficient $R=b/a$. Evaluating $W[g,\bar g]$ at both ends of the line gives $|a|^2=1+|b|^2$. Thus $a$ has no zero at real $k\ne0$, and $|R|<1$ there. Complex conjugation gives $R(-k)=\overline{R(k)}$.

The Wronskian in (7) continues $a$ analytically into the upper half-plane. The large-$k$ estimates give $a=1+O(1/k)$ there, and $R=O(1/k)$ on the real axis.

**Student:** That Wronskian is divided by $k$. What happens at $k=0$, and at zeros of $a$ off the axis?

**Lecturer:** For the first we use the threshold theorem of one-dimensional scattering (Deift and Trubowitz). If $\int(1+x^2)|u|\,dx$ is finite, as our premises guarantee, then $L$ has finitely many bound states and $1/a$ is continuous up to the real axis, $k=0$ included.

At a zero of $a$ with $\operatorname{Im}k>0$, the solutions $f$ and $g$ are proportional and so decay at both ends. Then $k^2$ is an eigenvalue of the self-adjoint operator $L$ and is real. The zeros are therefore $k=i\kappa_n$ with distinct $\kappa_n>0$, $n=1,\dots,N$. With the real function $f_n(x)=f(x,i\kappa_n)$, define $\gamma_n$ and $c_n>0$ by

$$g(x,i\kappa_n)=\gamma_nf_n(x),\qquad c_n^{-2}=\int f_n^2\,dx.$$

The scattering data are $R(k)$, the $\kappa_n$ and the $c_n$.

**Student:** Could one of those zeros be double?

**Lecturer:** Let a dot mean $\partial_k$. Differentiating (2) with respect to $k$ gives

$$\partial_xW[\dot g,f]=2k\,gf,\qquad \partial_xW[g,\dot f]=-2k\,gf.$$

At $k=i\kappa_n$ the first Wronskian vanishes at $-\infty$ and the second at $+\infty$. Integrate each from the end where it vanishes and add. The sum is $\partial_kW[g,f]=2ik\dot a$, so $2ik\dot a=2k\int gf\,dx$, or

$$\dot a(i\kappa_n)=-i\gamma_n/c_n^2. \tag{8}$$

This is nonzero, so each zero is simple, and the residue of $g/a$ there is $\gamma_nf_n/\dot a=ic_n^2f_n$.

## The Marchenko equation

**Student:** I still see no equation that connects these data with $K$.

**Lecturer:** Divide (7) by $a$ and insert (5):

$$\frac ga-e^{-ikx}=\int_x^\infty K(x,z)e^{-ikz}dz+R\,e^{ikx}+R\int_x^\infty K(x,z)e^{ikz}dz.$$

Every term is square-integrable in $k$, so we may take Fourier transforms in the mean-square sense. Multiply by $e^{iky}/2\pi$ with $y>x$ and integrate over real $k$. With $F_0(s)=\frac1{2\pi}\int R(k)e^{iks}dk$, the right side becomes

$$K(x,y)+F_0(x+y)+\int_x^\infty K(x,z)F_0(z+y)\,dz.$$

On the left the integrand is $(e^{ikx}g/a-1)\,e^{ik(y-x)}/2\pi$. The bracket is $O(1/k)$ and $y-x$ is positive, so Jordan's lemma lets us close the contour in the upper half-plane. The residues give

$$i\sum_n ic_n^2f_n(x)e^{-\kappa_ny}=-\sum_nc_n^2\left[e^{-\kappa_n(x+y)}+\int_x^\infty K(x,z)e^{-\kappa_n(z+y)}dz\right],$$

where we used (5) for $f_n$. These terms have the same form as those containing $F_0$. Define

$$F(s)=\sum_{n=1}^Nc_n^2e^{-\kappa_ns}+\frac1{2\pi}\int R(k)e^{iks}\,dk, \tag{9}$$

which is real because $R(-k)=\overline{R(k)}$. Equating the two sides gives the Marchenko equation,

$$K(x,y)+F(x+y)+\int_x^\infty K(x,z)F(z+y)\,dz=0,\qquad y>x. \tag{10}$$

For each fixed $x$ it is a linear equation in the variable $y$. The diagonal value needed in (6) is the limit of the continuous solution as $y\to x$.

**Student:** The true kernel satisfies (10), but so might another function. Then solving it could give me the wrong potential.

**Lecturer:** Let $\phi(y)$ be the difference of two real square-integrable solutions, extended by zero to $y<x$, and let $\hat\phi(k)=\int\phi\,e^{iky}dy$. Multiply the homogeneous equation by $\phi$, integrate over $y$, and use Parseval's theorem:

$$\frac1{2\pi}\int\left[|\hat\phi|^2+\operatorname{Re}(R\hat\phi^2)\right]dk+\sum_nc_n^2\left(\int\phi\,e^{-\kappa_ny}dy\right)^2=0.$$

The sum is nonnegative, and the first integrand is at least $(1-|R|^2)|\hat\phi|^2/2$. Since $|R|<1$ for $k\ne0$, we must have $\hat\phi=0$ almost everywhere. The solution is unique, and the data determine $u$.

## The Lax evolution

**Student:** Now let time run. The potential changes shape, so I would expect its eigenvalues to move.

**Lecturer:** Here we use (1) for the first time. Define

$$B=-4\partial_x^3+6u\partial_x+3u_x.$$

The commutator $[B,L]=BL-LB$ has three contributions:

$$[-4\partial_x^3,u]=-4u_{xxx}-12u_{xx}\partial_x-12u_x\partial_x^2,$$

$$[6u\partial_x+3u_x,-\partial_x^2]=3u_{xxx}+12u_{xx}\partial_x+12u_x\partial_x^2,$$

$$[6u\partial_x+3u_x,u]=6uu_x.$$

The terms containing $\partial_x$ and $\partial_x^2$ cancel in the sum, leaving multiplication by $6uu_x-u_{xxx}$. Since $L_t=u_t$, equation (1) is equivalent to the Lax equation

$$L_t=[B,L]. \tag{11}$$

Differentiate $Lf=k^2f$ with respect to $t$ at fixed $k$. By (11),

$$(L-k^2)f_t=-[B,L]f=(L-k^2)Bf,$$

so $f_t-Bf$ solves (2). The same holds for $g_t-Bg$.

**Student:** Then may I set $f_t=Bf$?

**Lecturer:** No, because we fixed the normalization of $f$ at infinity for all times. As $x\to+\infty$ we have $e^{-ikx}f_t\to0$, while $e^{-ikx}Bf\to-4(ik)^3=4ik^3$. A solution of (2) proportional to $e^{ikx}$ at that end is a multiple of $f$. With the corresponding argument for $g$ at $-\infty$,

$$(\partial_t-B)f=-4ik^3f,\qquad(\partial_t-B)g=4ik^3g. \tag{12}$$

Apply $\partial_t-B$ to the expansion (7), noting that $f(x,-k)$ obeys the first of these equations with $k$ reversed. The coefficients of $f(x,-k)$ and $f(x,k)$ give

$$4ik^3a=a_t+4ik^3a,\qquad 4ik^3b=b_t-4ik^3b.$$

Hence $a_t=0$ and $b_t=8ik^3b$. The analytic function $a$ is determined by its values on the real axis, so its zeros $i\kappa_n$ and its slopes $\dot a(i\kappa_n)$ are constant too.

Next apply $\partial_t-B$ to $g=\gamma_nf_n$ at $k=i\kappa_n$. This gives $d\gamma_n/dt=8i(i\kappa_n)^3\gamma_n=8\kappa_n^3\gamma_n$, and by (8) $c_n^2$ is a constant multiple of $\gamma_n$. Altogether,

$$\kappa_n(t)=\kappa_n(0),\qquad c_n^2(t)=c_n^2(0)\,e^{8\kappa_n^3t},\qquad R(k,t)=R(k,0)\,e^{8ik^3t}. \tag{13}$$

To solve (1), compute the data from $u(x,0)$, advance them by (13), solve (10), and apply (6). It also follows that two solutions satisfying our premises and agreeing at $t=0$ have the same data at every time, and therefore coincide.

## The determinant

**Student:** An integral equation is still not a formula. Can you solve it in closed form?

**Lecturer:** Take $R=0$ and put $v_n(x)=c_n(t)e^{-\kappa_nx}$. Then $F(x+y)=\sum_nv_n(x)v_n(y)$, and (10) forces $K$ to have the form

$$K(x,y)=-\sum_n\chi_n(x)v_n(y).$$

The functions $v_n(y)$ are linearly independent, so their coefficients in (10) vanish separately. In terms of column vectors this says $M\chi=v$, where

$$M_{mn}=\delta_{mn}+C_{mn},\qquad C_{mn}=\int_x^\infty v_mv_n\,dz=\frac{v_m(x)v_n(x)}{\kappa_m+\kappa_n}.$$

As the Gram matrix of independent functions, $C$ is positive definite, so $M$ is invertible and $\Delta=\det M$ is positive. The integral form of $C$ shows that $M_x=-vv^T$. Jacobi's formula for the derivative of a determinant then gives

$$K(x,x)=-v^TM^{-1}v=\operatorname{tr}(M^{-1}M_x)=\partial_x\ln\Delta.$$

With (6) we have the $N$-soliton formula,

$$u=-2\,\partial_x^2\ln\det\left[\delta_{mn}+\frac{c_m(t)c_n(t)\,e^{-(\kappa_m+\kappa_n)x}}{\kappa_m+\kappa_n}\right]. \tag{14}$$

**Student:** You assumed that a solution with those data exists. If I choose distinct positive $\kappa_n$ and positive $c_n(0)$ freely, why must (14) satisfy (1)?

**Lecturer:** We verify it directly. Let $D=\operatorname{diag}(\kappa_n)$ and define the symmetric array $w_{jl}=v^TD^jM^{-1}D^lv$. Write $w=w_{00}$, so that $u=2w_x$. From $v_x=-Dv$ and $\partial_xM^{-1}=M^{-1}vv^TM^{-1}$,

$$\partial_xw_{jl}=-w_{j+1,l}-w_{j,l+1}+w_{j0}w_{0l}.$$

Using this three times gives

$$w_x=w^2-2w_{10},$$

$$w_{xx}=2w_{20}+2w_{11}-6ww_{10}+2w^3,$$

$$w_{xxx}=-2w_{30}-6w_{21}+8ww_{20}+6ww_{11}+14w_{10}^2-24w^2w_{10}+6w^4.$$

By (13), $v_t=4D^3v$ and $\partial_tM_{mn}=4(\kappa_m^2-\kappa_m\kappa_n+\kappa_n^2)v_mv_n$, so

$$w_t=8w_{30}-8ww_{20}+4w_{10}^2.$$

Combining these expressions,

$$w_t-6w_x^2+w_{xxx}=6\left(w_{30}-w_{21}+ww_{11}-w_{10}^2\right). \tag{15}$$

The entries of $M$ satisfy $MD^2-D^2M=vv^TD-Dvv^T$. Multiply by $v^TDM^{-1}$ on the left and by $M^{-1}v$ on the right to obtain $w_{30}-w_{21}=w_{10}^2-ww_{11}$. The right side of (15) therefore vanishes, and twice the $x$ derivative of the left side is the left side of (1).

The decay premise holds as well. The determinant $\Delta$ is 1 plus the principal minors of $C$, each a positive multiple of an exponential in $x$. It is dominated by 1 as $x\to+\infty$ and by $\det C$ as $x\to-\infty$. The logarithm of either is linear in $x$, so $u$ and its derivatives decay exponentially.

## Solitary waves

**Student:** But $c_n^2$ grows exponentially in time. Why doesn't the wave grow with it?

**Lecturer:** The growth is a translation. The diagonal entries of $C$ are

$$E_n=\frac{c_n^2(t)}{2\kappa_n}e^{-2\kappa_nx}=e^{-2\kappa_n(x-x_n-4\kappa_n^2t)},\qquad x_n=\frac1{2\kappa_n}\ln\frac{c_n^2(0)}{2\kappa_n}.$$

For $N=1$ we have $\Delta=1+E_1$, and (14) gives

$$u=-2\kappa_1^2\operatorname{sech}^2\left[\kappa_1(x-x_1-4\kappa_1^2t)\right], \tag{16}$$

a pulse of fixed shape moving at speed $4\kappa_1^2$. For $N=2$, with $\kappa_1>\kappa_2$,

$$\Delta=1+E_1+E_2+\mu E_1E_2,\qquad\mu=\left(\frac{\kappa_1-\kappa_2}{\kappa_1+\kappa_2}\right)^2. \tag{17}$$

Follow the faster wave by holding $E_1$ fixed as $t\to+\infty$. Then $E_2\to0$ and we recover (16). Follow the slower wave by holding $E_2$ fixed. Then $E_1\to\infty$ and $\Delta/E_1\to1+\mu E_2$, while $\ln E_1$ is linear in $x$ and drops out of (14). The crests therefore approach

$$x=x_1+4\kappa_1^2t,\qquad x=x_2+4\kappa_2^2t+\frac{\ln\mu}{2\kappa_2}. \tag{18}$$

As $t\to-\infty$ the same argument attaches $\mu$ to the faster wave. Both pulses thus leave the encounter with their original shapes, the faster shifted forward by $|\ln\mu|/2\kappa_1$ and the slower backward by $|\ln\mu|/2\kappa_2$.

## A hump in a flume

**Student:** Your pulses are negative, and I want a hump of water. How does this describe a flume?

**Lecturer:** Our model is an unbounded channel of uniform depth $h$, without viscosity or surface tension. We take as its premise the Korteweg–de Vries equation for long, low waves running to the right,

$$\zeta_\tau+V_0\zeta_X+\frac{3V_0}{2h}\zeta\zeta_X+\frac{V_0h^2}{6}\zeta_{XXX}=0,\qquad V_0=\sqrt{g_0h}.$$

Here $\zeta$ is the surface elevation, $X$ the position, $\tau$ the time and $g_0$ the gravitational acceleration. Substitute

$$x=\frac{X-V_0\tau}{h},\qquad t=\frac{V_0\tau}{6h},\qquad\zeta=-\frac{2h}{3}u.$$

The left side becomes $-V_0/9$ times the left side of (1), and negative $u$ means raised water. By (16), each solitary wave has height $H_n=\tfrac43h\kappa_n^2$, width parameter $h/\kappa_n$ and speed $V_n=V_0(1+H_n/2h)$.

Choose $\kappa_1=2\kappa$, $\kappa_2=\kappa$, $c_1^2(0)=12\kappa$ and $c_2^2(0)=6\kappa$, so that $\mu=1/9$. With $\xi=\kappa x$ and $\theta=\kappa^3t$, equations (14) and (17) become

$$\zeta=\tfrac43h\kappa^2\,\partial_\xi^2\ln\Delta,\qquad\Delta=1+3e^{64\theta-4\xi}+3e^{8\theta-2\xi}+e^{72\theta-6\xi}. \tag{19}$$

At $\theta=0$ the determinant is $(1+e^{-2\xi})^3$, so the initial surface is the single hump

$$\zeta=H_0\operatorname{sech}^2(X/\ell),\qquad H_0=4h\kappa^2,\qquad\ell=h/\kappa.$$

By the uniqueness we proved, (19) is the evolution of this hump. It splits into waves of heights $H_1=\tfrac43H_0$ and $H_2=\tfrac13H_0$, and by (18) their crests approach

$$X_1=V_1\tau+\frac\ell4\ln3,\qquad X_2=V_2\tau-\frac\ell2\ln3. \tag{20}$$

**Student:** Those are limits for infinite time. Do they describe the surface after a finite run?

**Lecturer:** We can compare them with the maxima of (19). Take a depth of 0.10 m, a hump of height 1.5 cm and a gravitational acceleration of 9.81 m/s². Then $\kappa$ is 0.194, the width parameter $\ell$ of the hump is 0.516 m, and $V_0$ is 0.990 m/s. After 40 s, $\theta$ is 0.480, and the model gives:

| Quantity | Faster wave | Slower wave |
|---|---|---|
| Limiting height $H_n$ (cm) | 2.000 | 0.500 |
| Width parameter $h/\kappa_n$ (m) | 0.258 | 0.516 |
| Speed $V_n$ (m/s) | 1.089 | 1.015 |
| Crest position from (20) (m) | 43.72 | 40.32 |
| Crest position from (19) (m) | 43.72 | 40.32 |
| Crest height from (19) (cm) | 2.000 | 0.500 |

The limiting heights and positions agree with those of the full determinant to within one part in $10^4$. The hump has become two solitary waves whose crests are 3.40 m apart, with the taller one in front.